When a Stoner-Wohlfarth macrospin loses its metastable state

When a macrospin calculation is used to set the write field of a magnetic memory bit, the choice to be made is which pairs of field components remove the stored state and which leave it in place. A bit that feels one component alone may have to survive, while a bit that feels both must switch. For a static field at zero temperature the boundary between these cases is a closed curve, the astroid, whose equation follows from counting the minima of the energy.

The particle is taken to be uniformly magnetized, with volume V and magnetization Ms of fixed magnitude. Its anisotropy is uniaxial with energy density K sin²θ, K > 0, where θ is the angle between the moment and the easy axis. K is an effective constant that includes the mean shape anisotropy. The field has components B_l along the axis and B_t across it. The positive axis is chosen along the first and the positive transverse direction along the second, so both are non-negative; other signs follow by reflection. In the plane of axis and field,

E = K V sin²θ − Ms V (B_l cosθ + B_t sinθ).

Define the anisotropy field B_k = 2K/Ms and the reduced components h_l = B_l/B_k and h_t = B_t/B_k. Then Ms B_l = 2K h_l, and likewise for B_t, so division by KV gives

e(θ) = sin²θ − 2h_l cosθ − 2h_t sinθ.

The state favoured by the field lies between θ = 0 and π/2. The state whose survival is in question lies between π/2 and π, with its axial component opposed to h_l. The claim is that for h_l, h_t > 0 this second state exists if and only if

h_l^(2/3) + h_t^(2/3) < 1.

The moment can point anywhere on a sphere, so it must first be shown that the plane suffices for finding equilibria. For a unit vector m, with z along the axis and x along the transverse field,

e = 1 − m_z² − 2h_l m_z − 2h_t m_x.

At an equilibrium the gradient (−2h_t, 0, −2m_z − 2h_l) must be parallel to m, that is, equal to λm for some number λ. The y component reads 0 = λm_y. If m_y were not zero, λ would vanish, and the x component would then require h_t = 0. For h_t > 0 every equilibrium therefore has m_y = 0 and lies in the plane, where θ runs through the full circle.

Write s = sinθ and c = cosθ. The slope is

e' = 2sc + 2h_l s − 2h_t c.

At θ = 0, π/2, π and 3π/2 it equals −2h_t, 2h_l, 2h_t and −2h_l. None of these is zero, so no equilibrium sits on a quadrant boundary. Elsewhere the factor 2sc can be taken out:

e' = 2sc (1 − G),  G(θ) = h_t/s − h_l/c.

Equilibria are the solutions of G = 1. Differentiating the product gives

e'' = (2sc)' (1 − G) − 2sc G',

and the first term vanishes at an equilibrium, which leaves

e'' = −2sc G',  G' = −h_t c/s² − h_l s/c².

The type of each equilibrium thus follows from the sign of sc and the direction in which G crosses one.

In the first quadrant s and c are positive, so G' < 0 and G falls from +∞ to −∞. It crosses one once, with e'' > 0: this is the favoured minimum, present at every field. In the third quadrant s and c are both negative, so G' > 0 and G rises from −∞ to +∞. There is again one crossing, but now sc > 0 and G' > 0 give e'' < 0, a maximum. In the fourth quadrant, where s < 0 and c > 0, both terms of G are negative and there is no solution.

The second quadrant decides the matter. There c = −|c|, and

G = h_t/s + h_l/|c|.

This tends to +∞ at both ends. Its second derivative is

G'' = h_t (1 + c²)/s³ + h_l (1 + s²)/|c|³ > 0,

so G is strictly convex and has a single lowest point. Setting G' = 0 gives h_t |c|/s² = h_l s/c², hence

s³/|c|³ = h_t/h_l.

With p = h_l^(1/3) and q = h_t^(1/3), this and s² + c² = 1 give s = q/√(p² + q²) and |c| = p/√(p² + q²). Inserting them, and using h_t/q = q² and h_l/p = p²,

G_min = √(p² + q²) (q² + p²) = (h_l^(2/3) + h_t^(2/3))^(3/2).

If G_min < 1, the curve crosses one twice. Because sc < 0 here, e'' = 2|sc| G'. The first crossing, with G falling, is a maximum along the circle; the second, with G rising, is the metastable minimum. If G_min > 1 there is no crossing and no such state. Since G_min < 1 and h_l^(2/3) + h_t^(2/3) < 1 are the same condition, both directions of the claim hold within the plane.

Stability against leaving the plane remains. Tilt an equilibrium m₀ by a small angle δ towards y, so that m = m₀ cosδ + y sinδ. Then

e = 1 − c² cos²δ − 2(h_l c + h_t s) cosδ,

whose second derivative at δ = 0 is 2c² + 2h_l c + 2h_t s. The condition e' = 0, divided by 2s, gives h_l = h_t c/s − c. Substituting this,

2c² + 2h_t c²/s − 2c² + 2h_t s = 2h_t (c² + s²)/s = 2h_t/s.

Reflection in the plane excludes a mixed second derivative, so the two curvatures settle the matter. Both minima have s > 0 and are minima on the sphere. The second-quadrant barrier top also has s > 0, so it is a saddle: highest along the circle, lowest across it. The third-quadrant point has s < 0 and is the maximum.

As a test on the full sphere, steepest descent was started from 60 random directions for each of 100 random fields, both components lying between 0.05 and 1.2 and fields with a two-thirds sum within 0.05 of one left out. A state opposed to h_l was found for the 14 fields inside the astroid and for none of the other 86.

On the boundary itself the minimum and the saddle coincide at an angle θ_c, where e' = e'' = 0. With s and c now taken at θ_c, these conditions read

h_l s − h_t c = −sc,
h_l c + h_t s = s² − c².

Adding s times the first to c times the second gives h_l = −s²c + s²c − c³ = −c³. Adding −c times the first to s times the second gives h_t = sc² + s³ − sc² = s³. Hence

h_l = −cos³θ_c,  h_t = sin³θ_c,

and the sum of two-thirds powers is cos²θ_c + sin²θ_c = 1. The third derivative there is

e''' = −4 sin2θ_c − 2(h_l s − h_t c) = −4 sin2θ_c + 2sc = −3 sin2θ_c.

In the second quadrant sin2θ_c < 0, so e''' is positive. The merged point is an inflection, not a minimum, and the inequality in the criterion is strict.

The two field axes need separate treatment. For h_t = 0, put θ = π + x:

e = sin²x + 2h_l cosx = 2h_l + (1 − h_l) x² − (1/3 − h_l/12) x⁴ + …

The reversed state is stable for h_l < 1. At h_l = 1 the quadratic term is gone and the quartic term is −x⁴/4, so the state is unstable. For h_l = 0, put θ = π/2 + x:

e = cos²x − 2h_t cosx = (cosx − h_t)² − h_t².

For h_t < 1 there are two minima of equal depth at cosx = h_t, and neither is metastable with respect to the other. They approach continuously and merge at h_t = 1, where e = −1 + x⁴/4 + … is still a minimum. A purely transverse field thus erases the distinction between the two states without a jump and does not select the final direction.

For a field of reduced magnitude h at angle ψ to the favoured direction, h_l = h cosψ and h_t = h sinψ. The boundary condition becomes h^(2/3) (cos^(2/3)ψ + sin^(2/3)ψ) = 1, so the switching field is

h_sw = (cos^(2/3)ψ + sin^(2/3)ψ)^(−3/2).

With u = cos²ψ the bracket is u^(1/3) + (1 − u)^(1/3), a concave function symmetric about u = 1/2. Its largest value is 2 · 2^(−1/3) = 2^(2/3), reached at 45°, where h_sw = 1/2. The threshold is sensitive to alignment near the axis: it is 1 at ψ = 0 but 0.766 at 5°.

Just inside the boundary the barrier is small, which matters as soon as temperature enters. Keep ψ fixed, let h = h_sw (1 − ε), and write θ = θ_c + x. Since h_l s − h_t c = h sin(θ − ψ), the slope is e' = sin2θ + 2h sin(θ − ψ). At the boundary e' = 0, so 2h_sw sin(θ_c − ψ) = −sin2θ_c = S, where S = |sin2θ_c|. Lowering the field by the fraction ε therefore changes the slope at θ_c by −εS, while e''' = 3S supplies the quadratic term. To leading order

e' = S (3x²/2 − ε).

The neglected terms, of order εx and x³, are smaller because x is of order √ε. The zeros are x = ±x₀ with x₀ = √(2ε/3). The negative one is the saddle, the positive one the minimum. The barrier is the integral of −e' between them:

Δe = S (2εx₀ − x₀³) = S x₀ (2ε − 2ε/3) = (4/3) √(2/3) S ε^(3/2).

This holds for oblique fields. As ψ approaches 0, S vanishes and the law must change. For the aligned field the maximum of sin²θ − 2h cosθ lies at cosθ = −h and has the value 1 + h². The reversed state has the value 2h, so the barrier is (1 − h)² for all h < 1.

Consider a perpendicularly magnetized CoFeB/MgO free layer, a disc 30 nm wide and 1.5 nm thick, with Ms = 1.0 MA/m, B_k = 400 mT, exchange stiffness A = 15 pJ/m and damping α = 0.01. These are rough typical values. Then K = Ms B_k/2 = 200 kJ/m³, V = 1060 nm³ and KV = 1.324 eV, or 51.2 kT at 300 K.

For a field at 30°, the threshold is h_sw = 0.524, which times 400 mT is 209.6 mT. Its components are 0.4538 along and 0.2620 across the axis, with two-thirds powers 0.5905 + 0.4095 = 1. A direct count of energy minima gives the same threshold to the five decimals printed, here and at six other angles. The old state ends at θ_c = 140.2°, so the moment has already turned by about 40° when it loses stability. The one remaining minimum is at 10.3°. At 10% below threshold the computed barrier is 0.0336 KV, and the ε^(3/2) law gives 0.0339 KV.

If instead 150 mT is applied along the axis, then h_l = 0.375 and h_l^(2/3) = 0.5200. The transverse field needed is h_t = (1 − 0.5200)^(3/2) = 0.3325, or 133.0 mT. For static fields at zero temperature, either component alone leaves a bit in its well; together they reach the boundary.

The largest of the threshold shifts computed here is thermal. The mean escape time is estimated as τ = τ₀ exp(KV Δe/kT), with a rough attempt time τ₀ = 1 ns. Equating τ to the time t for which the field is held gives

Δe = (kT/KV) ln(t/τ₀).

For 1 s at 300 K this is 20.7/51.2 = 0.40, so the state is typically lost while a barrier of 40% of KV still stands. At 30° this happens at 97.3 mT, less than half the athermal threshold. For 1 μs it happens at 156.3 mT. At 358 K, with Ms and K held fixed, the 1 s value is 82.9 mT; a softening of K at the same Ms would lower it further. These fields are no more certain than τ₀: taking 0.1 ns or 10 ns in place of 1 ns moves the 300 K value for 1 s to 89 or 106 mT, and the one for a microsecond to 145 or 169 mT. The 150 mT axial field of the previous example, harmless at zero temperature, leaves a barrier of (1 − 0.375)² = 0.39, so at 300 K it alone would typically erase the bit in a time of the order of a second. The astroid is therefore not a safe limit for bits that must withstand a disturbing field for long.

The second correction concerns fast fields. With time τ' = γB_k t and b = −(1/2) ∂e/∂m, the damped precession equation is

dm/dτ' = −[m × b + α m × (m × b)]/(1 + α²).

In a constant field de/dτ' = −2b · dm/dτ'. The first term contributes nothing because b · (m × b) = 0, and b · [m × (m × b)] = −|m × b|², so

de/dτ' = −2α |m × b|²/(1 + α²) ≤ 0.

A moment at rest at θ = π when the field is switched on suddenly starts with e = 2h_l. The energy can then only fall, so the moment can cross to the other well only if 2h_l exceeds the saddle energy. At 30° this requires at least 173.2 mT. The condition is necessary but not sufficient. Just above the bound, damping removes the small excess of energy before the moment can cross, and at higher fields a moment that has crossed may return before it settles. In the integrated motion all eight amplitudes of a coarse scan above this bound did switch, the lowest being 180.3 mT. That value is not the onset: at finer spacing switching begins near 174 mT, 17% below the astroid, and a narrow window near 192 mT crosses and returns without switching. A rise much shorter than 1/(γB_k) = 14.2 ps is certainly sudden, but a longer one can still excite enough precession to switch the moment below the astroid. Only a field raised slowly over many precession periods lets the moment follow its minimum, and the astroid then applies again.

The assumption of uniform magnetization is more delicate. The lowest non-uniform mode of a disc of radius R with free edges has wavenumber k = 1.84/R and costs an extra exchange field 2Ak²/Ms = 452 mT. If exchange were the only addition, the uniform state would therefore soften first. But the demagnetizing factor, evaluated in the mid-plane, falls from 0.950 at the centre to 0.460 at the rim, and the resulting dipolar field has an area-rms spread of 133 mT, a third of B_k. That is the size of the neglected non-uniformity, not the shift of the threshold, which needs a micromagnetic calculation. At zero field a straight wall across the diameter costs 4√(AK) times diameter times thickness, or 1.946 eV, more than the coherent 1.324 eV. The wall cost grows as the diameter and the coherent cost as its square, so with the other parameters fixed they become equal near 30 nm × 1.946/1.324 = 44 nm. Wider discs favour reversal by a wall in this estimate. It is a crude one: the cost 4√(AK) per area belongs to a wall in a wide film, whereas here the wall width π√(A/K) = 27 nm is nearly the whole diameter, so non-uniform reversal sets in at a smaller diameter. At the uniform zero-field saddle the uniform mode has stiffness −B_k and the first non-uniform mode −B_k + 2Ak²/Ms. With exchange alone this second mode turns unstable at a diameter of 2 × 1.84√(A/K) = 32 nm. Dipolar coupling softens it further, so that in the 30 nm disc the lowest zero-field saddle is already markedly non-uniform: the moments tilt out of the disc plane by up to about 35°, in opposite directions at opposite edges. Its barrier nevertheless lies only about 1% below KV.

A fourth-order anisotropy κ sin⁴θ, added to e with K held fixed, changes the slope by 4κs³c, which is negative in the second quadrant. At threshold the lowest value of e' near θ_c is zero, and to first order this lowest value shifts by the perturbation taken at θ_c. A relative field increase η adds ηS = 2ηs|c|. Balancing the two gives η = 2κs². With κ = 0.05 and s² = h_t^(2/3) = 0.4095 this is 4.1%; the full count of minima gives 4.25%.

Real free layers of this kind are typically one to two nanometres thick and tens of nanometres wide, with anisotropy fields of some hundreds of millitesla, so the example is not far from typical. Such cells are usually written by a spin-polarized current, whose torque is not contained in the energy e. For them the astroid bears on field-driven switching and on tolerance to disturbing fields, and it does not give the write current. Neighbouring magnetic layers add a stray field; if it is uniform over the disc, it must be added to the applied field before the criterion is used. Of the effects whose shift of the threshold was computed here, temperature is the largest: it moves the 30° value from 209.6 mT to about 97 mT for a one-second exposure at 300 K, give or take 9 mT for a factor of ten in τ₀. The remaining angles and values are in the numerical output.

Numbers as computed

```
disc diameter 30 nm, thickness 1.5 nm
magnetization Ms 1.0 MA/m, anisotropy field Bk 400 mT
exchange stiffness 15 pJ/m, damping 0.01
anisotropy density K 200 kJ/m3, volume 1060 nm3
zero-field barrier KV 1.324 eV
KV/kT at 300 K 51.2, at 358 K 42.9
field angle (deg), threshold/Bk counted, from astroid, in mT:
   5  0.76643  0.76643  306.6
  15  0.61466  0.61466  245.9
  30  0.52402  0.52402  209.6
  45  0.50000  0.50000  200.0
  60  0.52402  0.52402  209.6
  75  0.61466  0.61466  245.9
  85  0.76643  0.76643  306.6
sphere test: 100 fields, 14 inside the astroid
field at 30 deg, at threshold:
  reduced parts: along 0.4538, across 0.2620
  two-thirds powers: 0.5905 and 0.4095
  in mT: along 181.5, across 104.8
  moment jumps from 140.2 to 10.3 deg
  barrier coefficient 1.0707 (units of KV)
  barrier/KV at 1% below threshold: 0.00107, law 0.00107
  barrier/KV at 10% below threshold: 0.03363, law 0.03386
150 mT along: reduced 0.375, two-thirds power 0.5200
  field across needed: reduced 0.3325, 133.0 mT
neglected effects, field at 30 deg:
  attempt time 1 ns (rough)
  thermal switching field, 300 K, 1e-06 s: 156.3 mT
  thermal switching field, 300 K, 1 s: 97.3 mT
  thermal switching field, 358 K, 1 s: 82.9 mT
  precession time unit 1/(gamma Bk) 14.2 ps
  sudden field: energy lower bound 173.2 mT
  sudden field: lowest scanned that switches 180.3 mT
  sudden field: 8 of 8 scanned fields above the bound switch
  exchange field of first non-uniform mode 452 mT
  zero-field wall barrier 1.946 eV
  demagnetizing factor: centre 0.950, rim 0.460
  area-rms spread of dipolar field 133 mT
  fourth-order anisotropy of 5% shifts threshold by 4.25 %
```
